**Shared side boundaries in a columnar film**

The program tests that columnar grains of diameter D add 2γ/D to the energy per volume of a film, where γ is the energy per area of one grain boundary. It builds periodic honeycomb and random grain patterns, lists each wall once, and asserts that the total wall length is half the sum of the separately computed cell perimeters. For the honeycomb, with D measured between flat sides, it asserts the coefficient 2; for 2000 random grains, the equal-area coefficient is 2.261, against 4/√π = 2.257 for the infinite random pattern. Further assertions cover the unshared rim of a finite group, the number of triple junctions, the effect of a size spread, and the wall energy change when one grain turns polar. In the worked example (D = 6 nm, film thickness 10 nm), the polar phase lies 16 meV per formula unit above the monoclinic phase with correct counting, but 5 meV below it if boundaries are counted twice. The critical diameter is 3.4 nm, both from the formula and from root finding on an explicit honeycomb. The printed sizes of the neglected effects show that together they can exceed the energy margin, so the example does not predict the phase of a real film.

## Numerical check

```python
# Result under test: side boundaries of columnar grains of diameter D add
# 2*gamma/D to the energy per volume of a film, not 4*gamma/D, because two
# grains share each boundary. gamma: energy per area of one boundary.
# Each film is uniform through its thickness, so boundary area per volume
# equals boundary length per area in the plan view.
# Phases: polar (0) and monoclinic (1). f.u. = formula unit.
import numpy as np
from scipy.spatial import Voronoi
from scipy.optimize import brentq
from scipy.stats import gamma as gamma_distribution
from scipy.constants import e as charge


def polygon_measures(corners):
    following = np.roll(corners, -1, axis=0)
    perimeter = np.linalg.norm(following - corners, axis=1).sum()
    cross = corners[:, 0] * following[:, 1] - corners[:, 1] * following[:, 0]
    return perimeter, abs(cross.sum()) / 2


def tessellate(seeds, box):
    """Periodic grain pattern: cell sizes, and walls each listed once."""
    count = len(seeds)
    shifts = [(i * box[0], j * box[1]) for i in (0, -1, 1) for j in (0, -1, 1)]
    diagram = Voronoi(np.concatenate([seeds + np.array(s) for s in shifts]))
    measures = []
    for i in range(count):
        corners = diagram.vertices[diagram.regions[diagram.point_region[i]]]
        rel = corners - seeds[i]
        order = np.argsort(np.arctan2(rel[:, 1], rel[:, 0]))
        measures.append(polygon_measures(rel[order]))
    perimeters, areas = np.array(measures).T
    ends = np.array(diagram.ridge_vertices)
    finite = (ends >= 0).all(axis=1)
    start, stop = diagram.vertices[ends[finite]].transpose(1, 0, 2)
    middle = (start + stop) / 2
    # of all periodic copies of a wall, exactly one has its midpoint in the box
    once = ((middle >= 0) & (middle < box)).all(axis=1)
    lengths = np.linalg.norm(stop - start, axis=1)[once]
    owners = diagram.ridge_points[finite][once] % count
    v = diagram.vertices
    junctions = ((v >= 0) & (v < box)).all(axis=1).sum()
    return perimeters, areas, lengths, owners, junctions


def honeycomb(width, n=6):
    row = np.sqrt(3) / 2 * width
    seeds = np.array([((i + 0.5 * (j % 2) + 0.137) * width, (j + 0.21) * row)
                      for i in range(n) for j in range(n)])
    return tessellate(seeds, np.array([n * width, n * row]))


# ---- example inputs (round values, rough regime of a thin oxide capacitor)
D = 6.0                    # grain diameter, nm
h = 10.0                   # film thickness, nm
bulk = 50.0                # polar minus monoclinic, meV per f.u.
volume = 0.034             # nm^3 per f.u.
J_to_eV = 1e-18 / charge   # 1 J/m^2 in eV/nm^2
wall_J = np.array([0.7, 1.0])      # polar, monoclinic boundaries, J/m^2
wall = wall_J * J_to_eV
d_wall = wall[1] - wall[0]
face_J = 0.3               # monoclinic minus polar, each face, J/m^2
d_face = face_J * J_to_eV
to_meV = 1000 * volume     # eV/nm^3 -> meV per f.u.

# ---- one cylinder: outline measured as a fine polygon
angle = np.linspace(0, 2 * np.pi, 4000, endpoint=False)
circle = D / 2 * np.column_stack([np.cos(angle), np.sin(angle)])
circle_p, circle_a = polygon_measures(circle)
single_ratio = circle_p / circle_a
assert abs(single_ratio * D / 4 - 1) < 1e-5    # polygon error about 3e-7

# ---- honeycomb: walls counted once
hex_p, hex_a, hex_len, hex_own, hex_junctions = honeycomb(D)
hex_ratio = hex_len.sum() / hex_a.sum()
assert abs(hex_ratio * D / 2 - 1) < 1e-9
assert np.allclose(hex_p / hex_a, 4 / D, rtol=1e-9)

# ---- random grains
rng = np.random.default_rng(4)
N = 2000
seeds = rng.random((N, 2))
per, area, length, owner, junctions = tessellate(seeds, np.ones(2))
assert abs(area.sum() - 1) < 1e-9
assert abs(length.sum() / (per.sum() / 2) - 1) < 1e-9
assert junctions == 2 * N
random_coefficient = length.sum() * np.sqrt(4 / (np.pi * N))
random_theory = 4 / np.sqrt(np.pi)
assert abs(random_coefficient / random_theory - 1) < 0.02   # finite sample
hex_equal_area = hex_ratio * np.sqrt(4 * hex_a.mean() / np.pi)

# ---- finite group of grains: its rim is not shared inside the group
island = np.linalg.norm(seeds - 0.5, axis=1) < 0.2
inside = island[owner]
rim = length[inside[:, 0] ^ inside[:, 1]].sum()
island_once = length[inside.any(axis=1)].sum()
island_rule = per[island].sum() / 2 + rim / 2
assert abs(island_once / island_rule - 1) < 1e-9

# ---- spread of grain diameters, similar shapes
# (each diameter is four times the grain's area over its perimeter)
spread = 0.3
sizes = gamma_distribution(1 / spread**2, scale=D * spread**2)
spread_ratio = (sizes.expect(lambda d: np.pi * d) / 2
                / sizes.expect(lambda d: np.pi * d**2 / 4))
spread_factor = 1 / (1 + spread**2)
assert abs(spread_ratio / (2 / D * spread_factor) - 1) < 1e-6

# ---- one grain turns polar among monoclinic neighbours
excess_J = 0.05            # mixed boundary above the mean, J/m^2
excess = excess_J * J_to_eV


def wall_energy(phase, extra):
    a, b = phase[hex_own].T
    return (hex_len * ((wall[a] + wall[b]) / 2 + extra * (a != b))).sum()


before = np.ones(len(hex_a), dtype=int)
after = before.copy()
after[14] = 0
for extra in (0.0, excess):
    change = (wall_energy(after, extra) - wall_energy(before, extra)) / hex_a[14]
    assert abs(change - (-2 * d_wall + 4 * extra) / D) < 1e-9
    if extra == 0.0:
        flip_plain = change * to_meV
flip_excess = change * to_meV

# ---- energy balance and critical diameter
wall_gain = 2 * d_wall / D * to_meV
wrong_gain = 2 * wall_gain
face_gain = 2 * d_face / h * to_meV
balance = bulk - wall_gain - face_gain
wrong_balance = bulk - wrong_gain - face_gain


def counted_balance(width):
    _, cell_area, cell_len, _, _ = honeycomb(width)
    density = cell_len.sum() * d_wall / cell_area.sum() + 2 * d_face / h
    return bulk - density * to_meV


critical = 2 * d_wall / (bulk / to_meV - 2 * d_face / h)
critical_counted = brentq(counted_balance, 1.0, 20.0, xtol=1e-10)
assert abs(critical_counted / critical - 1) < 1e-7
assert abs(counted_balance(D) - balance) < 1e-7
assert balance > 0 > wrong_balance

# ---- sizes of neglected effects, meV per f.u.
SI_to_meV = volume * 1e-27 / charge * 1000     # J/m^3 -> meV per f.u.
shape_effect = (random_theory / 2 - 1) * wall_gain
spread_effect = (1 - spread_factor) * wall_gain
core = 0.5                                     # boundary core width, nm
line_effect = hex_junctions / hex_a.sum() * d_wall * core * to_meV
stress, strain = 3.0, 0.01                     # GPa, in-plane mismatch
stress_effect = 2 * stress * 1e9 * strain * SI_to_meV
polarization, field = 20.0, 1.0                # uC/cm^2, MV/cm
field_effect = polarization * 1e-2 * field * 1e8 * SI_to_meV
entropy, anneal = 0.01, 700.0                  # meV/K per f.u., K
entropy_effect = entropy * anneal
side = 100.0                                   # capacitor side, nm
side_effect = 4 * d_wall / side * to_meV
favourable = (shape_effect + line_effect + stress_effect + field_effect
              + entropy_effect + side_effect)

print("INPUTS")
print(f"grain diameter D = {D:.1f} nm; film thickness h = {h:.1f} nm")
print(f"bulk energy, polar minus monoclinic = {bulk:.1f} meV/f.u.")
print(f"volume per formula unit = {volume:.3f} nm^3")
print(f"boundary energy polar, monoclinic = {wall_J[0]:.1f}, {wall_J[1]:.1f} J/m^2")
print(f"face energy difference, each face = {face_J:.1f} J/m^2")
print(f"1 J/m^2 = {J_to_eV:.4f} eV/nm^2")
print(f"boundary energy difference = {d_wall:.4f} eV/nm^2")
print("GEOMETRY")
print(f"one cylinder, side area/volume = {single_ratio:.4f} 1/nm")
print(f"honeycomb, walls counted once = {hex_ratio:.4f} 1/nm")
print(f"honeycomb coefficient, flat-to-flat D = {hex_ratio * D:.4f}")
print(f"honeycomb coefficient, equal-area D = {hex_equal_area:.4f}")
print(f"random grains in sample = {N}")
print(f"random coefficient, equal-area D, sample = {random_coefficient:.4f}")
print(f"random coefficient, 4/sqrt(pi) = {random_theory:.4f}")
print(f"random sample, summed perimeters/wall length = {per.sum() / length.sum():.6f}")
print(f"random sample, triple junctions per grain = {junctions / N:.3f}")
print(f"group of {island.sum()} grains: wall length/half perimeters = "
      f"{island_once / (per[island].sum() / 2):.4f}")
print("ENERGY BALANCE (positive: monoclinic lower)")
print(f"boundary gain, shared count = {wall_gain:.2f} meV/f.u.")
print(f"boundary gain, double count = {wrong_gain:.2f} meV/f.u.")
print(f"gain from two faces = {face_gain:.2f} meV/f.u.")
print(f"balance, shared count = {balance:.2f} meV/f.u.")
print(f"balance, double count = {wrong_balance:.2f} meV/f.u.")
print(f"critical diameter, formula = {critical:.3f} nm")
print(f"critical diameter, explicit honeycomb = {critical_counted:.3f} nm")
print(f"critical diameter, double count = {2 * critical:.3f} nm")
print(f"one grain turns polar, wall change = {flip_plain:.2f} meV/f.u.")
print(f"same with mixed excess {excess_J:.2f} J/m^2 = {flip_excess:.2f} meV/f.u.")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"random pattern (equal-area D) against honeycomb (flat-to-flat D): {shape_effect:.2f} meV/f.u.")
print(f"size spread {100 * spread:.0f} %, similar shapes, each D = four times area/perimeter: gain falls by {spread_effect:.2f} meV/f.u.")
print(f"triple lines, core width {core:.1f} nm: {line_effect:.2f} meV/f.u.")
print(f"stress {stress:.1f} GPa, strain {100 * strain:.1f} %: {stress_effect:.2f} meV/f.u.")
print(f"polarization {polarization:.0f} uC/cm2, field {field:.1f} MV/cm: "
      f"{field_effect:.2f} meV/f.u.")
print(f"entropy {entropy:.2f} meV/K per f.u. at {anneal:.0f} K: {entropy_effect:.2f} meV/f.u.")
print(f"side walls of {side:.0f} nm square capacitor: {side_effect:.2f} meV/f.u.")
print(f"sum if all but size spread favour polar = {favourable:.2f} meV/f.u.")
print("success")
```

Printed output:

```
INPUTS
grain diameter D = 6.0 nm; film thickness h = 10.0 nm
bulk energy, polar minus monoclinic = 50.0 meV/f.u.
volume per formula unit = 0.034 nm^3
boundary energy polar, monoclinic = 0.7, 1.0 J/m^2
face energy difference, each face = 0.3 J/m^2
1 J/m^2 = 6.2415 eV/nm^2
boundary energy difference = 1.8725 eV/nm^2
GEOMETRY
one cylinder, side area/volume = 0.6667 1/nm
honeycomb, walls counted once = 0.3333 1/nm
honeycomb coefficient, flat-to-flat D = 2.0000
honeycomb coefficient, equal-area D = 2.1002
random grains in sample = 2000
random coefficient, equal-area D, sample = 2.2609
random coefficient, 4/sqrt(pi) = 2.2568
random sample, summed perimeters/wall length = 2.000000
random sample, triple junctions per grain = 2.000
group of 250 grains: wall length/half perimeters = 1.0672
ENERGY BALANCE (positive: monoclinic lower)
boundary gain, shared count = 21.22 meV/f.u.
boundary gain, double count = 42.44 meV/f.u.
gain from two faces = 12.73 meV/f.u.
balance, shared count = 16.05 meV/f.u.
balance, double count = -5.17 meV/f.u.
critical diameter, formula = 3.417 nm
critical diameter, explicit honeycomb = 3.417 nm
critical diameter, double count = 6.833 nm
one grain turns polar, wall change = -21.22 meV/f.u.
same with mixed excess 0.05 J/m^2 = -14.15 meV/f.u.
NEGLECTED EFFECTS (rough inputs)
random pattern (equal-area D) against honeycomb (flat-to-flat D): 2.72 meV/f.u.
size spread 30 %, similar shapes, each D = four times area/perimeter: gain falls by 1.75 meV/f.u.
triple lines, core width 0.5 nm: 2.04 meV/f.u.
stress 3.0 GPa, strain 1.0 %: 12.73 meV/f.u.
polarization 20 uC/cm2, field 1.0 MV/cm: 4.24 meV/f.u.
entropy 0.01 meV/K per f.u. at 700 K: 7.00 meV/f.u.
side walls of 100 nm square capacitor: 2.55 meV/f.u.
sum if all but size spread favour polar = 31.29 meV/f.u.
success
```
